OPTIMUM GRADED DOPING OF A UNIPOLAR DRIFT REGION: NOTES IN THE MARGIN

The result under comment. A drift layer 0 < x < W with permittivity ε and electron mobility μ has to block a voltage V while its field stays at or below Ec. Its specific on-resistance R (resistance times area) is least for

N(x) = N₀ (1 − x/W)^(−1/2), N₀ = εEc²/(3qV), W = (3/2)(V/Ec),

and the least value is

R_min = 3V²/(εμEc³).

This is one quarter below the value of a uniformly doped layer whose field just reaches zero at its far end.

Note 1. What is being assumed

The layer is n-type, with net donor density N(x) > 0, piecewise continuous and fully ionised. The blocking junction lies at x = 0, and a heavily doped n-type contact begins at x = W. The symbol q is the positive elementary charge. The quantities ε, μ and Ec are constants: they depend neither on x nor on N. All quantities vary along x alone.

In the blocking state the depleted part of the layer holds the charge density qN. E(x) denotes the magnitude of the field in this state. The whole voltage V, with any built-in part counted in, falls across the layer:

V = ∫₀ᵂ E dx.

In the on-state the layer is neutral, so the electron density equals N(x). The contact and the junction side add no resistance. The quantities to be chosen are the function N(x) and the width W; V and Ec are prescribed.

Note 2. Why diffusion does not spoil the resistance integral

A graded layer contains a gradient of electron density, so a diffusion current flows beside the drift current. The resistance integral accounts for both if the voltage drop is taken as the drop of the electron quasi-Fermi potential φ. The transport law is

J = −qμN dφ/dx.

For nondegenerate electrons this can be checked directly. Let ψ be the electrostatic potential, T the temperature, k Boltzmann's constant and D = μkT/q the diffusion coefficient from the Einstein relation. Drift and diffusion together give

J = −qμN dψ/dx + qD dN/dx
  = −qμN d/dx [ψ − (kT/q) ln(N/N_ref)],

with an arbitrary constant density N_ref. The square bracket is φ, up to a constant.

In the steady state J is the same at every x. Integrating dφ/dx over the layer and dividing the magnitude of the drop by the magnitude of J gives

R = ∫₀ᵂ dx/(qμN).

At J = 0 the potential φ is flat, although ψ varies with N. The built-in potential differences of the grading therefore do not enter R.

Note 3. Why the field cap is a condition at one point

Gauss's law in the depleted layer, with E counted as a positive magnitude, reads

dE/dx = −qN/ε.

Since N > 0, the field falls from the junction towards the contact. Its largest value is E₀ = E(0). The requirement E ≤ Ec at every x is thus the same as E₀ ≤ Ec.

Note 4. Why the layer may be taken as fully depleted

Suppose that the depletion ended at some d < W. The part from d to W would then have E = 0 and carry none of the voltage V, yet it would add the positive amount ∫ dx/(qμN), taken from d to W, to the resistance. Moving the contact from W to d removes this amount and leaves V and E₀ unchanged. A layer with an undepleted remainder is therefore never the best one.

It suffices to compare layers that are depleted up to W. Their field at the contact, E_W = E(W), is zero or positive. A positive E_W ends on charge in the contact, which by Note 1 takes no voltage. The value of E_W is left open here; the optimum will fix it.

Note 5. The lower bound, without a calculus of variations

Write the blocking voltage as the integral of a product:

V = ∫₀ᵂ (E√N)(1/√N) dx.

The Cauchy–Schwarz inequality gives

V² ≤ [∫₀ᵂ E²N dx] [∫₀ᵂ dx/N].

The second bracket is qμR, by Note 2. In the first bracket, Gauss's law replaces N by −(ε/q) dE/dx:

∫₀ᵂ E²N dx = −(ε/q) ∫₀ᵂ E² (dE/dx) dx = ε(E₀³ − E_W³)/(3q).

The elementary charge cancels in the product:

V² ≤ εμR (E₀³ − E_W³)/3.

Because E₀ ≤ Ec and E_W ≥ 0, the bracket is at most Ec³. Hence

R ≥ 3V²/(εμEc³).

The width W has dropped out. The bound therefore covers layers of every width, and no separate minimisation over W is needed. It also covers layers with a positive field at the contact.

Note 6. Which profile reaches the bound

Equality requires three things at once:

(a) E₀ = Ec;
(b) E_W = 0;
(c) E√N is proportional to 1/√N, which means that the product EN is constant.

Condition (c) and Gauss's law give

d(E²)/dx = 2E dE/dx = −2qEN/ε = constant.

So E² is a linear function of x. Conditions (a) and (b) fix its end values, and

E(x) = Ec (1 − x/W)^(1/2).

The voltage condition now determines the width:

V = Ec ∫₀ᵂ (1 − x/W)^(1/2) dx = (2/3)EcW, so W = (3/2)(V/Ec).

Differentiating the field gives the doping:

N(x) = −(ε/q) dE/dx = [εEc/(2qW)] (1 − x/W)^(−1/2).

Inserting W turns the prefactor into N₀ = εEc²/(3qV). As each step was forced, no other profile in the class reaches the bound.

A direct evaluation confirms the resistance:

R = [1/(qμN₀)] ∫₀ᵂ (1 − x/W)^(1/2) dx = [1/(qμN₀)] (2/3)(W) = 3 [V/(εμEc²)] (V/Ec) = 3V²/(εμEc³).

Note 7. What the constant product EN says

A slice of thickness dx carries the blocking voltage E dx and contributes the resistance dx/(qμN). The ratio of resistance to voltage is 1/(qμNE), which is constant in the optimum. Every slice thus takes the same share of the blocking voltage as of the on-resistance. Between the junction and x, both shares are

1 − (1 − x/W)^(3/2).

Note 8. Why the infinite doping at x = W is harmless in the integrals

N(x) grows without bound as x approaches W, but the number of donors per area stays finite:

∫₀ᵂ N dx = 2N₀W = εEc/q.

This is the charge needed to bring the field from Ec to zero. The last stretch of thickness δ holds the fraction (δ/W)^(1/2) of these donors. By Note 7 it takes the fraction (δ/W)^(3/2) of the voltage and the same fraction of the resistance. Both fractions go to zero with δ.

Note 9. Where the quarter comes from

Take a uniform layer whose field falls linearly from Ec to zero. The triangle under the field gives V = EcW_u/2, so W_u = 2(V/Ec). Gauss's law gives N_u = εEc/(qW_u) = εEc²/(2qV). Therefore

R_u = W_u/(qμN_u) = 4V²/(εμEc³).

The ratio R_min/R_u is 3/4. The reference matters: Note 12 finds a better uniform layer, against which the gain is smaller.

Note 10. The price of any other profile

Consider a layer with E₀ = Ec and use the field as the independent variable. Since E falls strictly with x, the position is a function x(E). Define

u(E) = −dx/dE = ε/(qN) for E_W < E < Ec,
u(E) = 0 for 0 < E < E_W.

Replacing dx by u dE, with the limits put in ascending order, turns the two integrals into

V = ∫ E u dE, εμR = ∫ u² dE,

both from 0 to Ec. The optimum of Note 6 has u*(E) = 3VE/Ec³, a straight line through the origin.

For any u with the same V,

∫ u u* dE = 3(V/Ec³) ∫ E u dE = 3V²/Ec³ = ∫ u*² dE.

Expanding the square of u − u* therefore leaves

R − R_min = [1/(εμ)] ∫ (u − u*)² dE.

The excess resistance is a mean-square error in 1/N, taken over the field and not over the depth. For the uniform layer of Note 9, u = 2(V/Ec²), and the integral is V²/Ec³. This is the difference between the coefficients 4 and 3.

Note 11. The best staircase with n layers

Let the profile consist of n uniform layers, counted from the junction. In layer j the doping is N_j, and the field falls by Δ_j, from E_(j−1) to E_j. Here E_(j−1) is the field at the upper boundary of the layer, and the first of these fields is Ec. Let m_j be the mean of the two boundary fields and u_j = ε/(qN_j). The integrals of Note 10 become sums:

V = Σ u_j m_j Δ_j, εμR = Σ u_j² Δ_j.

First hold the boundary fields fixed. The Cauchy–Schwarz inequality for sums gives

V² ≤ εμR S, S = Σ m_j² Δ_j,

with equality for u_j = (V/S) m_j. The least resistance for these boundaries is V²/(εμS), so S must be made as large as possible.

Over one layer, ∫ E² dE = m_j²Δ_j + Δ_j³/12. Summing over the layers gives

S = Ec³/3 − L, L = E_n³/3 + Σ Δ_j³/12,

where E_n is the field left at the contact. The loss L has to be minimised under the condition E_n + Σ Δ_j = Ec. For non-negative arguments L is convex and the condition is linear, so a stationary point is the global minimum. With a Lagrange multiplier λ,

E_n² = λ, Δ_j²/4 = λ.

All field drops are equal, and each is twice the remaining field:

E_n = Ec/(2n+1), Δ_j = 2Ec/(2n+1).

The loss is then

L = [Ec³/(2n+1)³] (1/3 + 2n/3) = Ec³/[3(2n+1)²],

and the resistance of the best staircase is

R_n = R_min (2n+1)²/[4n(n+1)] = R_min {1 + 1/[4n(n+1)]}.

If the junction field were E₀ < Ec, the same steps would hold with E₀ in place of Ec. The resistance would then be larger by the factor (Ec/E₀)³, so using the full cap is best here too.

Note 12. Doping and thickness of each step

The mean field in layer j is m_j = 2Ec(n+1−j)/(2n+1). From u_j = (V/S)m_j and N_j = ε/(qu_j),

N_j = N₀ · 2n(n+1)/[(2n+1)(n+1−j)].

The thickness is t_j = u_jΔ_j, which gives

t_j = W · 2(n+1−j)/[n(n+1)].

The sum of n+1−j over all layers is n(n+1)/2. The total thickness is therefore W = (3/2)(V/Ec) for every n, the same as for the continuous optimum.

The case n = 1 is the best uniform layer. It keeps the field Ec/3 at the contact and has R₁ = (9/8)R_min = 27V²/(8εμEc³). The continuous profile lies one ninth below this value, and one quarter below the uniform layer of Note 9.

Note 13. Three steps in a model 4H-SiC layer

The layer is to block V = 3.3 kV. The model assumes a relative permittivity of 10, a field cap Ec = 2.5 × 10⁶ V/cm and an electron mobility of 1000 cm²/(V s). The premises of Note 1 apply. The numbers below belong to this model.

The continuous optimum has

W = 19.8 µm,
N₀ = 3.49 × 10¹⁵ cm⁻³,
R_min = 2.36 mΩ cm².

For n = 3, Note 12 gives the thicknesses W/2, W/3 and W/6 and the dopings 8N₀/7, 12N₀/7 and 24N₀/7, counted from the junction:

Layer 1: thickness 9.90 µm, doping 3.99 × 10¹⁵ cm⁻³.
Layer 2: thickness 6.60 µm, doping 5.98 × 10¹⁵ cm⁻³.
Layer 3: thickness 3.30 µm, doping 1.20 × 10¹⁶ cm⁻³.

Gauss's law, applied layer by layer, gives the field at the far side of each layer. The mean field times the thickness gives its voltage, and t_j/(qμN_j) its resistance:

Layer 1: far-side field 1.79 × 10⁶ V/cm, voltage 2121 V, resistance 1.55 mΩ cm².
Layer 2: far-side field 1.07 × 10⁶ V/cm, voltage 942.9 V, resistance 0.689 mΩ cm².
Layer 3: far-side field 3.57 × 10⁵ V/cm, voltage 235.7 V, resistance 0.172 mΩ cm².

The voltages add up to V. Voltages and resistances both stand in the ratio 9 : 4 : 1, so the equal sharing of Note 7 survives layer by layer. The last field is Ec/7, as Note 11 requires.

The four designs compare as follows:

Uniform, field zero at the contact: 3.15 mΩ cm².
Uniform, best choice: 2.66 mΩ cm².
Three steps, best choice: 2.41 mΩ cm².
Continuous optimum: 2.36 mΩ cm².

The three-step layer lies 2.08 percent above the continuous optimum, which is the fraction 1/48 from Note 11. It lies 23.4 percent below the uniform layer with zero field at the contact, and its highest doping is the finite value 1.20 × 10¹⁶ cm⁻³.